**Decay of the tunnelling current and the share of the apex atom**

The program tests that a flat vacuum barrier $\phi$ of 4 to 5 eV, with the image force left out, gives a decay constant $\kappa=\sqrt{2m\phi}/\hbar$ near 1.1 Å⁻¹, so that the current through a gap $d$ falls as $\exp(-2\kappa d)$. It integrates the Schrödinger equation through the barrier in atomic units and asserts that the transmission and its slope agree with the formulas evaluated from SI constants, including the mean-barrier rule for the highest occupied level at a bias of 0.1 V. The output shows a fall per ångström of 7.76, 8.79 and 9.89 for 4, 4.5 and 5 eV. The closed formula for sideways motion is asserted against numerical quadrature, and its extra fall is compared, within three percent, with that of a free-electron surface. Between 6 and 7 Å the total fall at 4.5 eV is then 10.4 with equal weights and 10.2 with the free-electron weight. With $q=\exp(-2\kappa h)$ for a layer step $h$ of 2 Å, the apex share $(1-q)^3/(1+q)$ of a pyramidal tip is asserted against a sum of numerical transmissions over five layers, and both give 94.94 percent. This share holds for the flat barrier and this layer step, and it assumes that the tip atoms are independent channels; the output also gives the extreme case of four second-layer atoms in phase with the apex, where the current is 2.12 times that of the apex alone.

## Numerical check

```python
"""
Result under test: a flat vacuum barrier phi = 4 to 5 eV (no image force) gives the decay constant
kappa = sqrt(2 m phi)/hbar near 1.1 per angstrom; the tunnelling current
~ exp(-2 kappa d) falls about eight- to tenfold per angstrom of gap d, and a tip
atom protruding by a layer step h carries most of the current of a sharp tip
whose atoms act as independent channels.
Symbols: phi barrier above the Fermi level (eV), d gap (angstrom),
k wave number in the electrode, q = exp(-2 kappa h) current ratio of one layer.
Formulas use SI constants; the numerical Schroedinger solver uses atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
FERMI = 5.0      # eV above the band bottom of both electrodes
GAP = 6.0        # angstrom
STEP = 2.0       # angstrom, height of one tip layer
BIAS = 0.1       # volt
PHI = 4.5        # eV


def wave_number(energy_ev):
    """sqrt(2 m E)/hbar in 1/angstrom, from SI constants."""
    return np.sqrt(2 * const.m_e * energy_ev * const.e) / const.hbar * 1e-10


def transmission(gap, phi, bias=0.0):
    """Integrate the Schroedinger equation back from the outgoing wave."""
    length = gap / BOHR
    energy = FERMI / HARTREE
    k_left = np.sqrt(2 * energy)
    k_right = np.sqrt(2 * (energy + bias / HARTREE))

    def equation(x, y):
        potential = (FERMI + phi - bias * x / length) / HARTREE
        return [y[1], 2 * (potential - energy) * y[0]]

    solution = solve_ivp(equation, (length, 0.0), [1 + 0j, 1j * k_right],
                         method="DOP853", rtol=1e-10, atol=1e-12)
    assert solution.success
    psi, slope = solution.y[:, -1]
    incoming = 0.5 * (psi + slope / (1j * k_left))
    return k_right / k_left / abs(incoming) ** 2


def log_slope(gap, phi, bias=0.0):
    """-d ln T / d gap by central difference, 1/angstrom."""
    delta = 0.1
    return np.log(transmission(gap - delta, phi, bias)
                  / transmission(gap + delta, phi, bias)) / (2 * delta)


# Decay constant and fall per angstrom against the numerical barrier solution
barriers = (4.0, 4.5, 5.0)
for phi in barriers:
    assert abs(log_slope(GAP, phi) / (2 * wave_number(phi)) - 1) < 1e-4
    measured_fall = transmission(GAP, phi) / transmission(GAP + 1, phi)
    assert abs(measured_fall / np.exp(2 * wave_number(phi)) - 1) < 1e-4
    assert 7.5 < measured_fall < 10.0

kappa = wave_number(PHI)
k = wave_number(FERMI)
prefactor = 16 * k**2 * kappa**2 / (k**2 + kappa**2) ** 2
trans_formula = prefactor * np.exp(-2 * kappa * GAP)
trans_numeric = transmission(GAP, PHI)
assert abs(trans_formula / trans_numeric - 1) < 1e-4

# Barrier that gives exactly a factor of ten, checked by the solver
phi_ten = (np.log(10) / 2 / wave_number(1.0)) ** 2
assert abs(transmission(GAP, phi_ten) / transmission(GAP + 1, phi_ten) - 10) < 1e-2

# One-percent height sensitivity, checked by moving the wall in the solver
height_one_percent = 0.01 / (2 * kappa)
change = 1 - transmission(GAP + height_one_percent, PHI) / trans_numeric
assert abs(change - 0.01) < 1e-4   # second-order term is 5e-5

# Small bias: mean barrier phi - V/2 for the highest occupied level
slope_bias = log_slope(GAP, PHI, BIAS)
kappa_bias = wave_number(PHI - BIAS / 2)
assert abs(slope_bias / (2 * kappa_bias) - 1) < 1e-3


# Sideways motion: sum over parallel wave number p
def bracket(gap):
    return kappa / (2 * gap) + 1 / (4 * gap**2)


def parallel_sum(gap, free_electron_surface):
    """Integral of p exp(-2 gap (s-kappa)) dp, optionally weighted by k_z."""
    def integrand(p):
        s = np.sqrt(kappa**2 + p**2)
        weight = np.sqrt(max(k**2 - p**2, 0.0)) if free_electron_surface else 1.0
        return weight * p * np.exp(-2 * gap * (s - kappa))
    upper = k if free_electron_surface else 8.0
    return quad(integrand, 0, upper, epsabs=1e-13, epsrel=1e-10, limit=200)[0]


for gap in (GAP, GAP + 1):
    assert abs(parallel_sum(gap, False) / bracket(gap) - 1) < 1e-7
extra_fall = bracket(GAP) / bracket(GAP + 1)
extra_surface = parallel_sum(GAP, True) / parallel_sum(GAP + 1, True)
# The formula drops the slowly varying surface weight: a few percent allowed
assert abs(extra_surface / extra_fall - 1) < 0.03
fall = np.exp(2 * kappa)

# Apex share of a square pyramid with 1, 4, 9, ... atoms per layer
q = np.exp(-2 * kappa * STEP)
share_formula = (1 - q) ** 3 / (1 + q)
layers = range(5)
layer_current = np.array([(j + 1) ** 2 * transmission(GAP + j * STEP, PHI)
                          for j in layers])
share_numeric = layer_current[0] / layer_current.sum()
assert abs(share_numeric - share_formula) < 1e-5
surface_current = np.array([(j + 1) ** 2 * np.exp(-2 * kappa * j * STEP)
                            * parallel_sum(GAP + j * STEP, True) for j in layers])
share_surface = surface_current[0] / surface_current.sum()
assert share_surface > share_formula > 0.9

# Limits of the dominance claim
setback = 0.3
double_tip = transmission(GAP + setback, PHI) / trans_numeric
assert abs(double_tip - np.exp(-2 * kappa * setback)) < 1e-4
coherent_gain = (1 + 4 * np.sqrt(q)) ** 2

print(f"c in kappa = c sqrt(phi): {wave_number(1.0):.4f} 1/(angstrom sqrt(eV))")
for phi in barriers:
    print(f"phi = {phi:.1f} eV: kappa = {wave_number(phi):.3f} 1/angstrom, "
          f"fall per angstrom = {np.exp(2 * wave_number(phi)):.2f}")
print(f"barrier for exactly tenfold per angstrom: {phi_ten:.2f} eV")
print(f"kappa for exactly tenfold per angstrom: {np.log(10) / 2:.3f} 1/angstrom")
print(f"Example: phi = {PHI} eV, Fermi energy = {FERMI} eV, gap = {GAP} angstrom")
print(f"electrode wave number k: {k:.3f} 1/angstrom")
print(f"kappa times gap: {kappa * GAP:.2f} (no unit)")
print(f"transmission prefactor: {prefactor:.3f} (no unit)")
print(f"transmission, formula: {trans_formula:.4e} (no unit)")
print(f"transmission, numerical: {trans_numeric:.4e} (no unit)")
print(f"numerical -d ln T/dd: {log_slope(GAP, PHI):.4f} 1/angstrom")
print(f"2 kappa: {2 * kappa:.4f} 1/angstrom")
print(f"height change for 1 percent of current: {height_one_percent:.4f} angstrom")
print(f"bias: {BIAS} V; kappa at mean barrier: {kappa_bias:.4f} 1/angstrom")
print(f"half the numerical slope with bias: {slope_bias / 2:.4f} 1/angstrom")
print(f"extra fall from sideways motion, 6 to 7 angstrom: {extra_fall:.3f}")
print(f"same, free-electron surface weight: {extra_surface:.3f}")
print(f"total fall, 6 to 7 angstrom, equal weights: {fall * extra_fall:.2f}")
print(f"total fall, free-electron surface: {fall * extra_surface:.2f}")
print(f"tip layer step h: {STEP} angstrom")
print(f"current ratio q of one set-back atom: {q:.5f} (no unit)")
print(f"set-back atoms matching the apex, exponential alone, 1/q: {1 / q:.1f}")
print(f"apex share with 4 atoms behind: {100 / (1 + 4 * q):.2f} percent")
print(f"apex share, full pyramid, formula: {100 * share_formula:.2f} percent")
print(f"apex share, full pyramid, numerical: {100 * share_numeric:.2f} percent")
print(f"apex share with sideways motion: {100 * share_surface:.2f} percent")
print(f"second atom set back {setback} angstrom: current ratio {double_tip:.3f}")
print(f"amplitude ratio sqrt(q): {np.sqrt(q):.4f} (no unit)")
print(f"4 atoms in phase with apex: current over apex alone {coherent_gain:.2f}")
print("done: every assertion held")
```

It prints:

```
c in kappa = c sqrt(phi): 0.5123 1/(angstrom sqrt(eV))
phi = 4.0 eV: kappa = 1.025 1/angstrom, fall per angstrom = 7.76
phi = 4.5 eV: kappa = 1.087 1/angstrom, fall per angstrom = 8.79
phi = 5.0 eV: kappa = 1.146 1/angstrom, fall per angstrom = 9.89
barrier for exactly tenfold per angstrom: 5.05 eV
kappa for exactly tenfold per angstrom: 1.151 1/angstrom
Example: phi = 4.5 eV, Fermi energy = 5.0 eV, gap = 6.0 angstrom
electrode wave number k: 1.146 1/angstrom
kappa times gap: 6.52 (no unit)
transmission prefactor: 3.989 (no unit)
transmission, formula: 8.6501e-06 (no unit)
transmission, numerical: 8.6501e-06 (no unit)
numerical -d ln T/dd: 2.1736 1/angstrom
2 kappa: 2.1736 1/angstrom
height change for 1 percent of current: 0.0046 angstrom
bias: 0.1 V; kappa at mean barrier: 1.0807 1/angstrom
half the numerical slope with bias: 1.0807 1/angstrom
extra fall from sideways motion, 6 to 7 angstrom: 1.179
same, free-electron surface weight: 1.158
total fall, 6 to 7 angstrom, equal weights: 10.36
total fall, free-electron surface: 10.18
tip layer step h: 2.0 angstrom
current ratio q of one set-back atom: 0.01294 (no unit)
set-back atoms matching the apex, exponential alone, 1/q: 77.3
apex share with 4 atoms behind: 95.08 percent
apex share, full pyramid, formula: 94.94 percent
apex share, full pyramid, numerical: 94.94 percent
apex share with sideways motion: 96.13 percent
second atom set back 0.3 angstrom: current ratio 0.521
amplitude ratio sqrt(q): 0.1138 (no unit)
4 atoms in phase with apex: current over apex alone 2.12
done: every assertion held
```
